# Inferring the Boron Acceptor Radius in Diamond from the Metallic Threshold: verification in Python

```python
"""Mott estimate of the boron acceptor radius in diamond.

Result under test: a = C / n_c**(1/3), with C = 0.26 (empirical) and
n_c = 4e20 cm^-3, gives an effective Bohr radius a of about 3.5 angstrom.
The scaling behind it is tested with a Thomas-Fermi screened acceptor.
Symbols: n density, eps relative permittivity, m mass in free-electron
masses, bands = number of equal isotropic bands, q inverse screening length.
Internal units: angstrom and eV. Material inputs are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from scipy.special import expit, gamma

HBAR2_M = const.hbar**2 / const.m_e / const.e * 1e20      # eV angstrom^2
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10  # eV angstrom
BOHR = HBAR2_M / COULOMB                                # angstrom
KB = const.k / const.e                                  # eV/K
CM3 = 1e-24                                             # cm^-3 in angstrom^-3


def fermi_energy(n, m, bands=1):
    return HBAR2_M / (2 * m) * (3 * np.pi**2 * n / bands)**(2 / 3)


def density_at_zero_temperature(mu, m, bands=1):
    return bands * (2 * m * mu / HBAR2_M)**1.5 / (3 * np.pi**2)


def inverse_screening_length(n, eps, m, bands=1):
    """Screening from a numerical derivative of density with energy."""
    mu = fermi_energy(n, m, bands)
    step = 1e-4 * mu
    dn_dmu = (density_at_zero_temperature(mu + step, m, bands)
              - density_at_zero_temperature(mu - step, m, bands)) / (2 * step)
    return np.sqrt(4 * np.pi * COULOMB / eps * dn_dmu)


def outer_slope(n, eps, m, bands=1):
    """Zero-energy s wave: negative outer slope signals one bound state."""
    q = inverse_screening_length(n, eps, m, bands)
    strength = 2 * m * COULOMB / (HBAR2_M * eps)

    def equation(r, y):
        return [y[1], -strength * np.exp(-q * r) / r * y[0]]

    start = 1e-4
    initial = [start - strength * start**2 / 2, 1 - strength * start]
    solution = solve_ivp(equation, (start, 30 / q), initial,
                         method="DOP853", rtol=1e-9, atol=1e-11)
    assert solution.success
    return solution.y[1, -1]


def model_constant(eps, m, bands=1):
    """n**(1/3)*a at which the last screened bound state disappears."""
    a = eps * BOHR / m
    return brentq(lambda c: outer_slope((c / a)**3, eps, m, bands),
                  0.1, 0.8, xtol=1e-7)


# Inputs and the main inference
mott_constant = 0.26
critical_cm3 = 4e20
eps_diamond = 5.7
acceptor_energy = 0.37
lattice_constant = 3.57
n_c = critical_cm3 * CM3
spacing = n_c**(-1 / 3)
radius = mott_constant * spacing
mass = eps_diamond * BOHR / radius
binding = COULOMB / (2 * eps_diamond * radius)
radius_from_energy = COULOMB / (2 * eps_diamond * acceptor_energy)
assert abs(radius - 3.5) < 0.05

# Count spin states on a reciprocal-space grid in a periodic box
grid_radius, box = 30, 100.0
k = np.arange(-grid_radius, grid_radius + 1)
squares = k[:, None, None]**2 + k[None, :, None]**2 + k[None, None, :]**2
counted_density = 2 * np.count_nonzero(squares <= grid_radius**2) / box**3
edge_energy = HBAR2_M * (2 * np.pi * grid_radius / box)**2 / 2
assert abs(counted_density / density_at_zero_temperature(edge_energy, 1)
           - 1) < 0.01

# Screening at the observed threshold, compared with the scaling formula
q_c = inverse_screening_length(n_c, eps_diamond, mass)
qa_formula = np.sqrt(4 / np.pi * (3 * np.pi**2)**(1 / 3) * mott_constant)
assert abs(q_c * radius / qa_formula - 1) < 1e-6

# Critical screening from the largest eigenvalue of an integral kernel
nodes, weights = np.polynomial.legendre.leggauss(500)
t_max = np.sqrt(40)
t = t_max * (nodes + 1) / 2
x = t**2
x_weights = weights * t_max / 2 * 2 * t
root = np.sqrt(x_weights * np.exp(-x) / x)
kernel = 2 * root[:, None] * np.minimum.outer(x, x) * root[None, :]
critical_qa = np.linalg.eigvalsh(kernel)[-1]

# Radial integration in physical units must obey the same scaling law
model_c = {}
for eps, m, bands in [(eps_diamond, mass, 1), (10.0, 0.3, 1),
                      (eps_diamond, mass, 2), (eps_diamond, mass, 3)]:
    value = model_constant(eps, m, bands)
    predicted = (np.pi * critical_qa**2
                 / (4 * (3 * np.pi**2)**(1 / 3) * bands**(2 / 3)))
    assert abs(value / predicted - 1) < 2e-3
    if eps == eps_diamond:
        model_c[bands] = value
assert outer_slope(n_c, eps_diamond, mass, 1) < 0
assert outer_slope(n_c, eps_diamond, mass, 3) > 0
assert model_c[3] < mott_constant < model_c[1]

# Diagonalize the isolated acceptor and examine its hole distribution
h = 0.01
r = h * np.arange(1, 6001)
kinetic = HBAR2_M / (2 * mass * h**2)
energies, vectors = eigh_tridiagonal(
    2 * kinetic - COULOMB / (eps_diamond * r),
    np.full(len(r) - 1, -kinetic), select="i", select_range=(0, 0))
probability = vectors[:, 0]**2
mean_radius = np.sum(r * probability)
bond = np.sqrt(3) * lattice_constant / 4
inside_bond = np.sum(probability[r <= bond])
z = 2 * bond / radius
inside_formula = 1 - np.exp(-z) * (1 + z + z**2 / 2)
assert abs(-energies[0] / binding - 1) < 1e-3
assert abs(mean_radius / (1.5 * radius) - 1) < 1e-3
assert abs(inside_bond - inside_formula) < 2e-3

# Random points in a periodic unit cube check the neighbour distance
rng = np.random.default_rng(7)
count = 30000
points = rng.random((count, 3))
distances = cKDTree(points, boxsize=1.0).query(points, k=2)[0][:, 1]
sampled_ratio = np.mean(distances) * count**(1 / 3)
neighbour_ratio = gamma(4 / 3) * (4 * np.pi / 3)**(-1 / 3)
assert abs(sampled_ratio / neighbour_ratio - 1) < 0.015

# Thermal change of screening at fixed hole density, one band
e_f = fermi_energy(n_c, mass)


def thermal_density(mu, thermal_energy):
    upper = np.sqrt(mu + 40 * thermal_energy)
    integral = quad(lambda s: 2 * s**2 * expit((mu - s**2) / thermal_energy),
                    0, upper, epsabs=0, epsrel=1e-10, limit=200)[0]
    return (2 * mass / HBAR2_M)**1.5 / (2 * np.pi**2) * integral


def screening_ratio(temperature):
    """Ratio of dn/dmu to its zero-temperature value."""
    energy = KB * temperature
    mu = brentq(lambda v: thermal_density(v, energy) / n_c - 1,
                0.2 * e_f, 1.5 * e_f)
    step = 1e-3 * e_f
    derivative = (thermal_density(mu + step, energy)
                  - thermal_density(mu - step, energy)) / (2 * step)
    return derivative / (1.5 * n_c / e_f)


ratio_300, ratio_600 = screening_ratio(300), screening_ratio(600)
low_temperature_formula = 1 - np.pi**2 / 12 * (KB * 300 / e_f)**2
assert abs(ratio_300 - low_temperature_formula) < 0.003

# Sizes of uncertainties and neglected effects
boron_fraction = n_c * lattice_constant**3 / 8
field = 1.0                                             # MV/cm
field_drop = field * 1e8 * radius * 1e-10               # eV

print("INPUTS")
print(f"critical boron density = {critical_cm3:.2e} cm^-3")
print(f"Mott constant (empirical) = {mott_constant:.2f} (no unit)")
print(f"relative permittivity, rough = {eps_diamond:.1f} (no unit)")
print(f"acceptor energy, rough = {acceptor_energy:.2f} eV")
print(f"lattice constant, rough = {lattice_constant:.2f} angstrom")
print("MAIN RESULT")
print(f"density = {n_c:.2e} angstrom^-3")
print(f"cube root of density = {1 / spacing:.5f} angstrom^-1")
print(f"mean spacing = {spacing:.2f} angstrom")
print(f"acceptor radius = {radius:.3f} angstrom")
print(f"acceptor radius = {radius / 10:.4f} nm")
print(f"spacing / radius = {spacing / radius:.3f} (no unit)")
print("HYDROGENIC READING")
print(f"Bohr radius of hydrogen = {BOHR:.4f} angstrom")
print(f"implied mass = {mass:.3f} free-electron masses")
print(f"implied binding energy = {binding:.3f} eV")
print(f"diagonalized binding energy = {-energies[0]:.3f} eV")
print(f"mean hole distance = {mean_radius:.2f} angstrom")
print(f"radius from rough energy = {radius_from_energy:.2f} angstrom")
print("SCREENING MODEL")
print(f"screening length at threshold, one band = {1 / q_c:.2f} angstrom")
print(f"q*a at threshold, one band = {q_c * radius:.3f} (no unit)")
print(f"q*a where binding ends = {critical_qa:.3f} (no unit)")
for bands, value in model_c.items():
    print(f"{bands} band(s): model constant = {value:.3f} (no unit)")
    print(f"{bands} band(s): inferred radius = {value * spacing:.2f} angstrom")
for bands in (1, 3):
    predicted_density = (model_c[bands] / radius)**3 / CM3
    print(f"{bands} band(s): model threshold = {predicted_density:.2e} cm^-3")
print("SENSITIVITY AND NEGLECTED EFFECTS")
for trial in (0.21, 0.31):
    print(f"radius if constant is {trial:.2f} = {trial * spacing:.2f} angstrom")
for trial in (3e20, 5e20):
    changed = mott_constant * (trial * CM3)**(-1 / 3)
    print(f"radius if threshold is {trial:.0e} cm^-3 = {changed:.2f} angstrom")
compensated = mott_constant * (0.9 * n_c)**(-1 / 3)
print(f"radius with 10% compensation = {compensated:.2f} angstrom")
print(f"boron fraction of sites = {100 * boron_fraction:.3f} %")
print(f"mean nearest neighbour = {neighbour_ratio * spacing:.2f} angstrom")
print(f"bond length = {bond:.2f} angstrom")
print(f"hole probability within a bond = {100 * inside_bond:.1f} %")
print(f"Fermi energy, one band = {e_f:.3f} eV")
print(f"Fermi energy, three bands = {fermi_energy(n_c, mass, 3):.3f} eV")
print(f"thermal energy at 300 K = {KB * 300:.4f} eV")
print(f"fall of dn/dmu at 300 K, one band = {100 * (1 - ratio_300):.1f} %")
print(f"fall of dn/dmu at 600 K, one band = {100 * (1 - ratio_600):.1f} %")
print(f"trial electric field = {field:.1f} MV/cm")
print(f"potential drop over radius = {field_drop:.4f} eV")
print(f"drop / binding energy = {100 * field_drop / binding:.1f} %")
print("all tests passed")
```

Running it gives:

```
INPUTS
critical boron density = 4.00e+20 cm^-3
Mott constant (empirical) = 0.26 (no unit)
relative permittivity, rough = 5.7 (no unit)
acceptor energy, rough = 0.37 eV
lattice constant, rough = 3.57 angstrom
MAIN RESULT
density = 4.00e-04 angstrom^-3
cube root of density = 0.07368 angstrom^-1
mean spacing = 13.57 angstrom
acceptor radius = 3.529 angstrom
acceptor radius = 0.3529 nm
spacing / radius = 3.846 (no unit)
HYDROGENIC READING
Bohr radius of hydrogen = 0.5292 angstrom
implied mass = 0.855 free-electron masses
implied binding energy = 0.358 eV
diagonalized binding energy = 0.358 eV
mean hole distance = 5.29 angstrom
radius from rough energy = 3.41 angstrom
SCREENING MODEL
screening length at threshold, one band = 3.49 angstrom
q*a at threshold, one band = 1.012 (no unit)
q*a where binding ends = 1.191 (no unit)
1 band(s): model constant = 0.360 (no unit)
1 band(s): inferred radius = 4.88 angstrom
2 band(s): model constant = 0.227 (no unit)
2 band(s): inferred radius = 3.08 angstrom
3 band(s): model constant = 0.173 (no unit)
3 band(s): inferred radius = 2.35 angstrom
1 band(s): model threshold = 1.06e+21 cm^-3
3 band(s): model threshold = 1.18e+20 cm^-3
SENSITIVITY AND NEGLECTED EFFECTS
radius if constant is 0.21 = 2.85 angstrom
radius if constant is 0.31 = 4.21 angstrom
radius if threshold is 3e+20 cm^-3 = 3.88 angstrom
radius if threshold is 5e+20 cm^-3 = 3.28 angstrom
radius with 10% compensation = 3.65 angstrom
boron fraction of sites = 0.227 %
mean nearest neighbour = 7.52 angstrom
bond length = 1.55 angstrom
hole probability within a bond = 5.9 %
Fermi energy, one band = 0.232 eV
Fermi energy, three bands = 0.111 eV
thermal energy at 300 K = 0.0259 eV
fall of dn/dmu at 300 K, one band = 1.1 %
fall of dn/dmu at 600 K, one band = 5.0 %
trial electric field = 1.0 MV/cm
potential drop over radius = 0.0353 eV
drop / binding energy = 9.9 %
all tests passed
```
